# Dispersion, Mode Counting and Group Velocity of the Monatomic Harmonic Ring

Take a ring of eight atoms of mass $50\ \mathrm{u}$, spaced $0.3\ \mathrm{nm}$ apart and joined by springs of $20\ \mathrm{N/m}$. Diagonalizing its equations of motion gives eight angular frequencies, in units of $10^{13}\ \mathrm{rad/s}$: $0$, then $1.188$, $2.195$ and $2.868$ twice each, then $3.104$ once. At an amplitude of $1\ \mathrm{pm}$, a running wave of frequency $2.195\times10^{13}\ \mathrm{rad/s}$ passes a mean power of $2.195\times10^{-10}\ \mathrm{W}$ from each atom to the next. The fastest vibration, at the same amplitude, passes none. The theorem below accounts for the eight values, for their pairing, and for the vanishing power at the top.

## Assumptions

**A1.** $N\ge 3$ identical atoms of mass $M$ move classically along one line. Atom $n$ is at $x_n = na + u_n(t)$, with $a$ the spacing and $u_n$ the displacement. The condition $N\ge3$ makes the two neighbours of an atom distinct.

**A2.** The chain closes on itself: $u_{n+N}=u_n$ for every integer $n$. Its length is $L=Na$.

**A3.** Nearest neighbours interact through a pair potential $V(r)$ with $K\equiv V''(a)>0$, and terms of third and higher order in the displacements are dropped. This harmonic approximation is the leading order in small relative displacements $u_{n+1}-u_n$.

**Convention.** A wave is $u_n=\mathrm{Re}\,[A\,e^{i(qna-\omega t)}]$ with $q$ real, $A$ complex and $\omega\ge0$. Two abbreviations are used:
$$\omega_{\max}=2\sqrt{K/M},\qquad c=a\sqrt{K/M}=\tfrac12 a\,\omega_{\max}.$$

## Theorem

Under A1 to A3:

(a) A wave that is not identically zero solves the equations of motion if and only if
$$\omega=\omega(q)=2\sqrt{K/M}\,\left|\sin\frac{qa}{2}\right| .$$

(b) The boundary condition allows $q=q_m=2\pi m/(Na)$ with $m$ an integer. Exactly $N$ of these give different displacement patterns, and they may be taken as $-N/2<m\le N/2$. Every motion of the ring is a sum of these waves and a uniform drift.

(c) For $0<|q|\le\pi/a$ the group velocity, the slope of the curve $\omega(q)$, is
$$v_g(q)=\frac{d\omega}{dq}=c\,\cos\frac{qa}{2}\;\mathrm{sgn}\,q .$$
It is the speed of a wave packet narrow in $q$ and of the mean energy flow, and it vanishes at $q=\pm\pi/a$.

The slope in (c) belongs to the continuous curve, on which the allowed $q_m$ are points. The zone edge $\pi/a$ is one of those points if and only if $m=N/2$ is an integer, that is, for even $N$.

## Lemma 1: equations of motion

*The displacements obey $M\ddot u_n=K(u_{n+1}-2u_n+u_{n-1})$.*

**Proof.** The bond between atoms $n$ and $n+1$ has length $a+s_n$ with $s_n=u_{n+1}-u_n$. Expanding each bond energy to second order (A3),
$$U=\sum_{n=0}^{N-1}V(a+s_n)=NV(a)+V'(a)\sum_{n=0}^{N-1}s_n+\frac K2\sum_{n=0}^{N-1}s_n^2 .$$
The linear sum telescopes to $u_N-u_0$, which is zero by A2. The constant exerts no force. The displacement $u_n$ occurs in two terms of the last sum, $s_n=u_{n+1}-u_n$ and $s_{n-1}=u_n-u_{n-1}$, with $\partial s_n/\partial u_n=-1$ and $\partial s_{n-1}/\partial u_n=+1$. Hence
$$M\ddot u_n=-\frac{\partial U}{\partial u_n}=Ks_n-Ks_{n-1}=K(u_{n+1}-2u_n+u_{n-1}).\qquad\blacksquare$$

**Remark.** The proof did not need $V'(a)=0$. On a stretched ring each atom is pulled equally from both sides, and $K$ is the curvature of $V$ at the actual spacing.

## Lemma 2: dispersion relation

*Part (a) holds.*

**Proof.** The equation of Lemma 1 is linear with real coefficients, so it can be applied to $\psi_n=Ae^{i(qna-\omega t)}$ and the real part taken afterwards. Two time derivatives give $\ddot\psi_n=(-i\omega)^2\psi_n=-\omega^2\psi_n$. A shift of the index gives $\psi_{n\pm1}=e^{\pm iqa}\psi_n$. The difference of the two sides is therefore
$$M\ddot\psi_n-K(\psi_{n+1}-2\psi_n+\psi_{n-1})=\left[-M\omega^2+K\left(2-e^{iqa}-e^{-iqa}\right)\right]\psi_n .$$
With $e^{iqa}+e^{-iqa}=2\cos qa$ and $1-\cos qa=2\sin^2(qa/2)$, the bracket is the real number $-M\omega^2+4K\sin^2(qa/2)$. The real part of the equation reads bracket times $u_n(t)$ equals zero for all $n$ and $t$. For a wave that is not identically zero this requires
$$M\omega^2=4K\sin^2\frac{qa}{2},$$
and conversely this condition makes the equation hold. The non-negative root is $\omega(q)$; the absolute value appears because $\sqrt{x^2}=|x|$. $\blacksquare$

**Remark.** The curve is even, $\omega(-q)=\omega(q)$, and has period $2\pi/a$, since $\sin(x+\pi)=-\sin x$. If $K<0$ then $\omega^2<0$ wherever the sine is nonzero, displacements grow exponentially, and the equally spaced ring is unstable.

## Lemma 3: allowed wave numbers

*A wave that solves the equations of motion and is not identically zero satisfies A2 if and only if $q=2\pi m/(Na)$, and $m$ matters modulo $N$.*

**Proof.** Since $\psi_{n+N}=e^{iqNa}\psi_n$, condition A2 reads $\mathrm{Re}\,[(e^{iqNa}-1)Ae^{iqna}e^{-i\omega t}]=0$ at all times. For $\omega>0$ the factor $e^{-i\omega t}$ takes the values $1$ and $-i$, which forces the real and imaginary parts of its coefficient to vanish, so $e^{iqNa}=1$. For $\omega=0$, Lemma 2 makes $qa$ a multiple of $2\pi$, and $e^{iqNa}=1$ again. Thus $qNa=2\pi m$, and the converse is immediate.

Replacing $m$ by $m+N$ adds $2\pi/a$ to $q$ and multiplies $\psi_n$ by $e^{2\pi i n}=1$. The displacements of the atoms and the frequency are unchanged. Any $N$ consecutive integers therefore list every pattern, and Lemma 4 shows that no two of them coincide. The range $-N/2<m\le N/2$ contains $N$ integers: from $-N/2+1$ to $N/2$ for even $N$, and from $-(N-1)/2$ to $(N-1)/2$ for odd $N$. It places $q$ in the first Brillouin zone, $-\pi/a<q\le\pi/a$. $\blacksquare$

**Remark.** Neighbouring $q_m$ are $2\pi/L$ apart, so there are $L/2\pi$ of them per unit $q$. The zone has width $2\pi/a$, and the product $(L/2\pi)(2\pi/a)=N$ repeats the count.

## Lemma 4: completeness

*The $N$ patterns $e^{iq_mna}$ are orthogonal, and every solution has the form*
$$u_n(t)=B+Ct+\sum_{m\ne0}\mathrm{Re}\left[A_m e^{i(q_mna-\omega_mt)}\right],\qquad \omega_m=\omega(q_m).$$

**Proof.** Let $z=e^{2\pi i(m-m')/N}$ with $m,m'$ in the chosen range. If $m=m'$ then $z=1$ and $\sum_{n=0}^{N-1}z^n=N$. Otherwise $0<|m-m'|<N$, so $z\neq1$ while $z^N=1$, and the geometric sum is $(1-z^N)/(1-z)=0$. Hence
$$\sum_{n=0}^{N-1}e^{i(q_m-q_{m'})na}=N\delta_{mm'} .$$
Orthogonal nonzero vectors are linearly independent, and $N$ of them span the $N$-dimensional space of complex patterns. Any motion can thus be written $u_n(t)=\sum_m Q_m(t)e^{iq_mna}$. Insert this in Lemma 1, use the shift rule of Lemma 2 on each term, multiply by $e^{-iq_{m'}na}$ and sum over $n$. Orthogonality leaves $\ddot Q_{m'}=-\omega_{m'}^2Q_{m'}$.

For $m=0$ the frequency is zero and $Q_0=B+Ct$. For $m\neq0$, $Q_m=\alpha_me^{-i\omega_mt}+\beta_me^{i\omega_mt}$. Because $u_n$ is real it equals its own real part, so $B$ and $C$ may be taken real and each term may be replaced by its real part. A number and its conjugate have the same real part, so
$$\mathrm{Re}\left[\beta_me^{i(q_mna+\omega_mt)}\right]=\mathrm{Re}\left[\beta_m^*e^{i(-q_mna-\omega_mt)}\right].$$
This is a wave of wave number $-q_m=q_{-m}$ and frequency $\omega_{-m}=\omega_m$. Collecting terms gives $A_m=\alpha_m+\beta_{-m}^*$, with $-m$ read modulo $N$. $\blacksquare$

Lemmas 3 and 4 prove part (b). The solution has $2+2(N-1)=2N$ real constants, matching $N$ initial positions and $N$ initial velocities.

**Remark on degeneracy.** The frequency is $\omega_{\max}\sin(\pi|m|/N)$, and the sine rises strictly on $[0,\pi/2]$, so two modes share a frequency if and only if they share $|m|$. The values $m$ and $-m$ are the same mode when $2m$ is a multiple of $N$, which happens for $m=0$ and, for even $N$, $m=N/2$. All other modes come in pairs. There are $\lfloor N/2\rfloor+1$ distinct frequencies, and $\omega_{\max}$ is among them if and only if $N$ is even. For $N=8$ this gives two single values and three pairs, as in the opening list.

## Lemma 5: slope of the curve

*The formula for $v_g$ in part (c) holds.*

**Proof.** For $0<q<2\pi/a$ the sine is positive, so $\omega=\omega_{\max}\sin(qa/2)$ is smooth there and
$$\frac{d\omega}{dq}=\frac{a\,\omega_{\max}}{2}\cos\frac{qa}{2}=c\cos\frac{qa}{2}.$$
The point $\pi/a$ lies inside this interval, so the derivative exists there and equals $c\cos(\pi/2)=0$. For $-2\pi/a<q<0$, $\omega=-\omega_{\max}\sin(qa/2)$ and the derivative is $-c\cos(qa/2)$, which vanishes at $-\pi/a$. $\blacksquare$

**Long waves.** For $|q|a\ll1$, $\sin x\approx x$ gives $\omega\approx c|q|$, so $c$ is the speed of sound. At $q=0$ the slopes from right and left are $+c$ and $-c$. The curve has a cusp and $v_g(0)$ is undefined.

**Near the edge.** Put $q=\pi/a-\delta$. Then $\sin(qa/2)=\cos(a\delta/2)$ and $\cos(qa/2)=\sin(a\delta/2)$, so to leading order in $a\delta$
$$\omega\approx\omega_{\max}\left(1-\frac{a^2\delta^2}{8}\right),\qquad v_g\approx c\,\frac{a\delta}{2}.$$

## Lemma 6: wave packets

*Let $\psi_n(t)=\sum_q g(q)e^{i(qna-\omega(q)t)}$ run over allowed $q$ with $|q-q_0|\le\Delta$, the whole interval lying in $(0,2\pi/a)$. Let $F(x)=\sum_q g(q)e^{i(q-q_0)x}$, $\omega_0=\omega(q_0)$ and $v=v_g(q_0)$. Then for $t\ge0$*
$$\left|\psi_n(t)-e^{i(q_0na-\omega_0t)}F(na-vt)\right|\le\frac{a^2\omega_{\max}\Delta^2\,t}{8}\sum_q|g(q)| .$$

**Proof.** Write $\kappa=q-q_0$. Taylor's theorem gives $\omega(q)=\omega_0+v\kappa+R$ with $|R|\le\frac12\kappa^2\max|\omega''|$. On the interval $\omega''=-(a^2/4)\,\omega$, so $|R|\le a^2\omega_{\max}\Delta^2/8$. The phase splits as
$$qna-\omega t=(q_0na-\omega_0t)+\kappa(na-vt)-Rt .$$
The quantity to be bounded is therefore the modulus of $\sum_q g\,e^{i\kappa(na-vt)}(e^{-iRt}-1)$. For real $y$, $|e^{-iy}-1|=2|\sin(y/2)|\le|y|$, and the triangle inequality gives the result. $\blacksquare$

**Remark.** The envelope $F$ moves rigidly at $v$, up to an error that is bounded relative to $\sum|g|$, itself an upper bound on $|F|$. The envelope varies on lengths of order $1/\Delta$ or longer. In the time $t=1/(v\Delta)$ needed to move that far, the relative bound is $a^2\omega_{\max}\Delta/(8v)=(a\Delta/4)(c/v)$, small for a narrow enough interval. At $q_0=\pi/a$ the interval straddles the edge, which the lemma allows; there $v=0$ and the envelope stays in place for $t\ll8/(a^2\omega_{\max}\Delta^2)$. A packet needs many allowed $q$ in its interval, $\Delta\gg2\pi/L$, so the lemma is useful for long rings. Negative $q_0$ follows by reflecting the chain. An interval containing $q=0$ is excluded, since Taylor's theorem fails at the cusp.

## Lemma 7: energy flow

*For a single wave of real amplitude $A$ and $0<|q|\le\pi/a$, the mean power from atom $n$ to atom $n+1$ is $P=\frac12KA^2\omega\sin qa$, the mean energy per atom is $E=\frac12M\omega^2A^2$, and $aP/E=v_g$.*

**Proof.** Let $\theta=qna-\omega t$. Then $u_n=A\cos\theta$, $u_{n+1}=A\cos(\theta+qa)$ and $\dot u_{n+1}=A\omega\sin(\theta+qa)$. The bond between them acts on atom $n+1$ with the force $-Ks_n$. (A static tension adds the constant $-V'(a)$, whose power averages to zero because $\dot u_{n+1}$ does.) With brackets for the average over one period,
$$P=-KA^2\omega\left\langle[\cos(\theta+qa)-\cos\theta]\sin(\theta+qa)\right\rangle .$$
The first product is $\frac12\sin(2\theta+2qa)$ and averages to zero. In the second, $\sin(\theta+qa)=\sin\theta\cos qa+\cos\theta\sin qa$, with $\langle\cos\theta\sin\theta\rangle=0$ and $\langle\cos^2\theta\rangle=\frac12$. The two minus signs cancel and $P=\frac12KA^2\omega\sin qa$.

The mean kinetic energy is $\frac12MA^2\omega^2\langle\sin^2\theta\rangle=\frac14M\omega^2A^2$. For the bond, the difference of cosines gives $s_n=-2A\sin(\theta+qa/2)\sin(qa/2)$, so $\langle\frac12Ks_n^2\rangle=KA^2\sin^2(qa/2)$, which equals $\frac14M\omega^2A^2$ by Lemma 2. There is one bond per atom, so $E=\frac12M\omega^2A^2$. Finally,
$$\frac{aP}{E}=\frac{aK\sin qa}{M\omega}=\frac{aK}{M}\,\frac{2\sin(qa/2)\cos(qa/2)}{2\sqrt{K/M}\,|\sin(qa/2)|}=c\cos\frac{qa}{2}\,\mathrm{sgn}\,q.\qquad\blacksquare$$

An energy density $E/a$ moving at speed $v$ crosses a point at the rate $vE/a$, so $aP/E$ is the speed of the energy. Lemmas 5 to 7 prove part (c).

**Remark: the edge mode.** At $q=\pi/a$, $e^{iqna}=(-1)^n$ and $u_n=A(-1)^n\cos\omega_{\max}t$. Neighbours move in opposition, and this is a standing wave. The force $-Ks_n$ follows $\cos\omega_{\max}t$ while the velocity follows $\sin\omega_{\max}t$, a quarter period apart, so the mean power is zero. The ratio $\omega/q=2c/\pi$ is not zero, but it describes no transport: $q=-\pi/a$ is the same motion and gives $-2c/\pi$.

## How far the vanishing slope extends

Replace A3 by springs $K_p$ between atoms $p$ sites apart, $p=1,\dots,p_{\max}$, with $U=\frac12\sum_pK_p\sum_n(u_{n+p}-u_n)^2$, and assume stability, $\omega^2\ge0$. The steps of Lemmas 1 and 2, applied to each $p$ with $qa$ replaced by $pqa$, give
$$M\omega^2=4\sum_pK_p\sin^2\frac{pqa}{2},\qquad M\frac{d\omega^2}{dq}=2a\sum_ppK_p\sin pqa .$$
At $q=\pi/a$ every $\sin p\pi$ is zero. Since $d\omega^2/dq=2\omega\,v_g$, the slope vanishes provided $\omega(\pi/a)\ne0$. The symmetry behind this is that evenness followed by periodicity gives $\omega(\pi/a+\delta)=\omega(-\pi/a-\delta)=\omega(\pi/a-\delta)$, and a differentiable function symmetric about a point has zero slope there.

The proviso is needed. At $q=0$ the curve is equally symmetric, but $\omega=0$ and the square root produces a cusp. At the edge, $M\omega^2=4\sum_{p\ \mathrm{odd}}K_p$. If $K_2>0$ is the sole spring, $\omega=2\sqrt{K_2/M}\,|\sin qa|$ has a cusp at $\pi/a$, with slopes $\pm2a\sqrt{K_2/M}$.

A flat edge need not be a maximum. With $K_1=K$ and $K_2=\lambda K$, the expansions $\sin^2(qa/2)\approx1-a^2\delta^2/4$ and $\sin^2qa\approx a^2\delta^2$ give
$$\omega\approx\omega_{\max}\left[1+\tfrac12\left(\lambda-\tfrac14\right)a^2\delta^2\right],$$
a local minimum for $\lambda>\frac14$. The difference quotient over the last interval $\delta=2\pi/(Na)$ is $[\omega(\pi/a)-\omega(\pi/a-\delta)]/\delta\approx-c(\lambda-\frac14)\,2\pi/N$. For $\lambda=0.4$ the computed values at $N=200,400,800$ are $-0.00471c$, $-0.00236c$ and $-0.00118c$, halving as $N$ doubles. At the zone centre $\omega\approx c\sqrt{1+4\lambda}\,|q|$, and the quotient stays at $1.612c$.

## Worked example

The parameters are round model values: $M=50\ \mathrm u=8.303\times10^{-26}\ \mathrm{kg}$, $K=20\ \mathrm{N/m}$, $a=0.3\ \mathrm{nm}$. Four figures are kept so that the arithmetic can be followed.

The scales are
$$\frac KM=\frac{20}{8.303\times10^{-26}}=2.409\times10^{26}\ \mathrm{s^{-2}},\qquad\sqrt{K/M}=1.552\times10^{13}\ \mathrm{rad/s}.$$
Doubling gives $\omega_{\max}=3.104\times10^{13}\ \mathrm{rad/s}$, that is $\omega_{\max}/2\pi=4.94\ \mathrm{THz}$ and $\hbar\omega_{\max}=20.4\ \mathrm{meV}$. The sound speed is $c=0.3\times10^{-9}\times1.552\times10^{13}=4656\ \mathrm{m/s}$, and the zone edge is at $\pi/a=10.47\ \mathrm{nm^{-1}}$.

For $N=8$, $m$ runs from $-3$ to $4$ with spacing $2\pi/(8a)=2.618\ \mathrm{nm^{-1}}$, and $q_ma/2=\pi m/8$. For $m=1$, $\omega=3.104\times10^{13}\sin(\pi/8)=1.188\times10^{13}\ \mathrm{rad/s}$ and $v_g=4656\cos(\pi/8)=4302\ \mathrm{m/s}$.

| $m$ | $q$ (nm$^{-1}$) | $\omega$ ($10^{13}$ rad/s) | $v_g$ (m/s) |
|---|---|---|---|
| $0$ | $0$ | $0$ | cusp |
| $\pm1$ | $\pm2.618$ | $1.188$ | $\pm4302$ |
| $\pm2$ | $\pm5.236$ | $2.195$ | $\pm3292$ |
| $\pm3$ | $\pm7.854$ | $2.868$ | $\pm1782$ |
| $4$ | $10.47$ | $3.104$ | $0$ |

For $N=7$, $m$ runs from $-3$ to $3$ and the edge is missed. The outermost mode has $q=6\pi/(7a)=8.976\ \mathrm{nm^{-1}}$, $\omega=3.104\times10^{13}\sin(3\pi/7)=3.026\times10^{13}\ \mathrm{rad/s}$ and $v_g=4656\cos(3\pi/7)=1036\ \mathrm{m/s}$. For $L=1\ \mathrm{cm}$ there are $L/a\approx3.33\times10^7$ modes, $2\pi/L=628\ \mathrm{m^{-1}}$ apart.

For the energy flow take $q=\pi/(2a)$, the mode $m=2$, with $A=1\ \mathrm{pm}$. Here $\sin qa=1$ and $M\omega^2=4K\cdot\frac12=2K$, so
$$P=\tfrac12\times20\times(10^{-12})^2\times2.195\times10^{13}=2.195\times10^{-10}\ \mathrm W,$$
$$E=KA^2=2.000\times10^{-23}\ \mathrm J,\qquad\frac{aP}{E}=\frac{0.3\times10^{-9}\times2.195\times10^{-10}}{2.000\times10^{-23}}=3292\ \mathrm{m/s},$$
which is the tabulated $v_g$. At the edge $\sin qa=0$ and $P=0$, while $\omega/q=2\times4656/\pi=2964\ \mathrm{m/s}$.

In the diagonalized spectrum of a ring with $N=800$, the difference quotient between the two lowest levels is $1.00000c$ and that between the two highest is $0.00196c$. The second is not zero because it spans the last interval, of width $\delta=2\pi/(Na)$: the edge expansion gives $\omega_{\max}a^2\delta^2/(8\delta)=c\,a\delta/4=c\,\pi/(2N)$, which is $0.00196c$.

Gaussian packets of rms width $30a$ on the same ring were followed by integrating Newton's equations for a time $200\sqrt{M/K}$, and the speed of the energy centroid was recorded.

| $qa/\pi$ | packet ($c$) | $v_g$ ($c$) | $\omega/q$ ($c$) |
|---|---|---|---|
| $0.25$ | $0.9237$ | $0.9239$ | $0.9745$ |
| $0.50$ | $0.7071$ | $0.7071$ | $0.9003$ |
| $0.90$ | $0.1564$ | $0.1564$ | $0.6986$ |
| $1.00$ | $0.0000$ | $0.0000$ | $0.6366$ |

The packets follow $v_g$ and not $\omega/q$. The last row is fixed by symmetry, since the edge packet starts as the mirror image of itself about its centre and the equations of motion respect that reflection; the row at $0.90$ has no such symmetry and tests the small slope near the edge. In the first row the packet is slower than $v_g$ in the fourth decimal. Two small shifts account for this. First, by Lemma 7 each $q$ in the packet carries energy in proportion to $\omega^2|g|^2$. For this Gaussian $|g|^2$ has variance $\sigma^2=1/(60a)^2$ about $q_0$, so averaging $v_g$ with that weight changes it, to order $\sigma^2$, by
$$\sigma^2\left(\tfrac12v_g''+\frac{2v_g'\,\omega'}{\omega}\right)=-\tfrac58a^2\sigma^2v_g\approx-1.7\times10^{-4}\,v_g .$$
Second, the integration uses $u_n(t+\tau)-2u_n(t)+u_n(t-\tau)=\tau^2\ddot u_n(t)$ with $\tau=0.02\sqrt{M/K}$. A wave then has a frequency $\tilde\omega$ with $\sin(\tilde\omega\tau/2)=\omega\tau/2$, so $\tilde\omega\approx\omega+\omega^3\tau^2/24$, and the slope is raised by the factor $1+\omega^2\tau^2/8$. In the first row this is $+0.3\times10^{-4}\,v_g$. The sum, $-1.4\times10^{-4}\,v_g$, gives the recorded $0.9237c$. In every row each shift is below $2\times10^{-4}c$, less than the "few 1e-4" named in a comment of the program. The numerical check that follows tests the force law, the count of allowed $q$, the spectra for even and odd $N$, the slopes, the packet speeds and the energy flow against independent computations.

## What the check program prints

The Python program itself is not reproduced here. It printed:

```
M = 50 u = 8.3027e-26 kg; K = 20 N/m; a = 0.3 nm
K/M = 2.4089e+26 s^-2; sqrt(K/M) = 1.5520e+13 rad/s
w_max = 3.1041e+13 rad/s
w_max/2pi = 4.940 THz; hbar w_max = 20.43 meV
c = 4656.1 m/s; pi/a = 10.472 nm^-1; w/q at edge = 2964.2 m/s
N = 8: q spacing = 2.618 nm^-1
m, q (nm^-1), w (1e13 rad/s), v_g (m/s)
-3, -7.854, 2.8678, -1781.8
-2, -5.236, 2.1949, -3292.4
-1, -2.618, 1.1879, -4301.7
+0, 0.000, 0.0000, cusp
+1, 2.618, 1.1879, 4301.7
+2, 5.236, 2.1949, 3292.4
+3, 7.854, 2.8678, 1781.8
+4, 10.472, 3.1041, 0.0
N = 8 diagonalized w (1e13 rad/s): 0.0000 1.1879 1.1879 2.1949 2.1949 2.8678 2.8678 3.1041
N = 7: m from -3 to 3; top q = 8.976 nm^-1
N = 7 top: w = 3.0263e13 rad/s, v_g = 1036.1 m/s
L = 1 cm: modes N = 3.333e+07; q spacing = 628.3 m^-1
N = 800 spectrum: first slope = 1.00000 c; last slope = 0.00196 c
q = pi/2a, A = 1 pm: w = 2.1949e+13 rad/s
P = 2.1949e-10 W; E = 2.0000e-23 J; aP/E = 3292.4 m/s
edge, same A: |P| = 0.000000 pW
packets: N = 800, rms width 30 a, time 200 sqrt(M/K), step 0.02 sqrt(M/K)
qa/pi = 0.25: packet 0.9237 c, v_g 0.9239 c, w/q 0.9745 c
qa/pi = 0.50: packet 0.7071 c, v_g 0.7071 c, w/q 0.9003 c
qa/pi = 0.90: packet 0.1564 c, v_g 0.1564 c, w/q 0.6986 c
qa/pi = 1.00: packet 0.0000 c, v_g 0.0000 c, w/q 0.6366 c
K2 = 0.4 K, N = 200, 400, 800
edge slope (c): -0.00471 -0.00236 -0.00118
centre slope (c): 1.61226 1.61240 1.61244
PASS
```
